# Why an asymmetric harmonic interface does not rectify heat

Suppose you have force constants for a gold contact on hafnium oxide and want the heat flux with gold at 350 K and the oxide at 300 K. Must you repeat the calculation with the temperatures exchanged? Does the thermal model of the chip need one interface conductance or two, according to the direction of flow? If the calculation is harmonic, its force constants are fixed and it has only two heat reservoirs, one run is enough, and a second run that gives a different magnitude has revealed an error.

## The belief and its appeal

The belief is that an interface between unlike solids should pass heat more easily one way than the other. Gold atoms are heavy and vibrate slowly, while the oxide reaches higher frequencies. Hot gold therefore sends out slow vibrations that the oxide can accept. Hot oxide also sends out fast ones, which gold must reflect. An electrical diode, too, gets its direction from a junction between unlike sides.

The picture of the spectra is right as far as frequency goes, although at a flat, ordered interface a wave must also find a partner with the same in-plane wavevector. The conclusion still does not follow. Fast oxide vibrations that are reflected carry no net heat, whichever side is hot. At the frequencies that do cross, what matters is the difference between the two thermal populations, and exchanging the temperatures changes only its sign.

## The current through any harmonic structure

Let a structure with displacements $u$, mass matrix $M$ and stiffness matrix $K$ touch two harmonic reservoirs, $v=L,R$. Nothing is assumed about its symmetry. Masses, springs and couplings do not depend on temperature, there is no magnetic field, and every vibration of the structure can decay into a reservoir, so that a steady state is reached.

Let reservoir $v$ have normal coordinates $q_j$ of unit mass and frequency $\omega_j$, with coupling energy $\sum_j q_j\,c_j^Tu$. Then

$$M\ddot u=-Ku-\sum_{v}\sum_{j\in v}c_jq_j,\qquad \ddot q_j=-\omega_j^2q_j-c_j^Tu .$$

With time dependence $e^{-i\omega t}$, the second equation gives the free motion $q_j^0$ plus a driven part,

$$q_j=q_j^0-\frac{c_j^Tu}{\omega_j^2-(\omega+i0)^2}.$$

Here $i0$ selects the response that follows its cause. The force of reservoir $v$ on the structure is thus $f_v=\xi_v-\Sigma_vu$, where

$$\xi_v=-\sum_{j\in v}c_jq_j^0,\qquad \Sigma_v=-\sum_{j\in v}\frac{c_jc_j^T}{\omega_j^2-(\omega+i0)^2}.$$

Inserting it into the first equation gives

$$u=G(\xi_L+\xi_R),\qquad G=[K+\Sigma_L+\Sigma_R-M\omega^2]^{-1}.$$

No temperature appears in $G$. Temperature enters through the noises $\xi_v$ alone.

In the steady state the structure stores no further energy, so the current $J$, positive from $L$ to $R$, is the power absorbed by $R$:

$$J=-\langle\dot u^Tf_R\rangle=\langle\dot u^T\Sigma_Ru\rangle-\langle\dot u^T\xi_R\rangle .$$

This is quadratic in the noises. The two reservoirs are uncorrelated, so no term mixes $\xi_L$ with $\xi_R$, and

$$J=F_L(T_L)-F_R(T_R).$$

Now set both temperatures to $T$. The whole system is then in equilibrium. Reversing all velocities leaves equilibrium unchanged but changes the sign of $J$, so $J=0$. Hence $F_L(T)=F_R(T)\equiv F(T)$ at every $T$, and

$$J(T_1,T_2)=F(T_1)-F(T_2)=-J(T_2,T_1).$$

This is the refutation. It holds for any temperature difference, with quantum or classical populations. Structural asymmetry changes the function $F$, but both reservoirs share that function.

## The explicit formula

To find $F$, keep only $\xi_L$, which enters $J$ through $\langle\dot u^T\Sigma_Ru\rangle$. Define $\Gamma_v=i(\Sigma_v-\Sigma_v^\dagger)$. Near a reservoir frequency, for $\omega>0$, the imaginary part of $1/[\omega_j^2-(\omega+i0)^2]$ is $(\pi/2\omega_j)\,\delta(\omega-\omega_j)$, so

$$\Gamma_v=\sum_{j\in v}c_jc_j^T\frac{\pi}{\omega_j}\delta(\omega-\omega_j).$$

A free thermal oscillator has the symmetrized correlation $(\hbar/\omega_j)(n_j+\tfrac12)\cos\omega_jt$, where $n=1/(e^{\hbar\omega/k_BT}-1)$. Its spectrum at positive frequency is $\pi(\hbar/\omega_j)(n_j+\tfrac12)\delta(\omega-\omega_j)$. The noise spectrum is therefore

$$S_v=\hbar\,(n_v+\tfrac12)\,\Gamma_v .$$

The velocity is $-i\omega u$, so the power per frequency is the real part of $i\omega\,u^\dagger\Sigma_Ru$, which is $\tfrac{\omega}{2}u^\dagger\Gamma_Ru$. Negative frequencies contribute as much as positive ones and cancel the factor one half:

$$F(T)=\int_0^\infty\frac{d\omega}{2\pi}\,\omega\,\mathrm{Tr}[\Gamma_RGS_LG^\dagger]
=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,(n+\tfrac12)\,\mathcal T(\omega),$$

with $\mathcal T=\mathrm{Tr}[\Gamma_LG^\dagger\Gamma_RG]$. In the difference the zero-point halves cancel:

$$J=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,\mathcal T(\omega)\,[n(\omega,T_L)-n(\omega,T_R)].$$

When $k_BT\gg\hbar\omega$ at all transmitted frequencies, $\hbar\omega n\to k_BT$ up to a constant that cancels, and $J=k_B(T_L-T_R)\int_0^\infty d\omega\,\mathcal T/2\pi$.

A chain of six classical atoms tests this limit. Its masses are 1, 1, 2, 3, 4, 4 and its springs 1, 1.4, 0.8, 1.2, 2. Extra springs of 1.5 tie the first two atoms to their sites, and baths with friction 0.7 and 0.3 act on the ends. With $k_B=1$ and end temperatures 3 and 1, the equation for the steady covariances, which makes no use of $\mathcal T$, gives 0.028513. The transmission integral gives the same value, and exchanging the temperatures gives −0.028513.

## Gold on hafnium oxide

The example idealizes each solid as a simple cubic lattice of spacing $a=0.25$ nm with one scalar displacement per atom. Gold has mass 197 u and spring $k=24$ N/m. The oxide is given its mean atomic mass, 70 u, and 40 N/m. The interface bond is $k_I=10$ N/m.

For a wave with in-plane wavevector $(q_x,q_y)$, in units of $1/a$, the in-plane springs add a restoring constant $ks$, where $s=2(2-\cos q_x-\cos q_y)$. Each $q$ is then a separate chain. A wave with phase $\theta$ per layer obeys

$$m\omega^2=k[s+2(1-\cos\theta)].$$

Let a force $f$ act on the surface atom and send the wave $u_n=u_0e^{i\theta n}$ into the solid. The surface atom has one inner neighbour, so

$$f=[ks+k(1-e^{i\theta})-m\omega^2]u_0=k(e^{-i\theta}-1)u_0\equiv Zu_0 .$$

The second step uses the dispersion relation and $2\cos\theta=e^{i\theta}+e^{-i\theta}$. The power sent inward is $-\tfrac12\omega\,\mathrm{Im}Z\,|u_0|^2$, which is positive because $\mathrm{Im}Z=-k\sin\theta$.

Now let a wave of unit amplitude arrive from the left, with reflected amplitude $r$ and transmitted amplitude $t$. The left surface moves by $1+r$. The arriving wave has $\theta$ reversed, so it needs the force $Z_L^*$. The bond gives

$$k_I(1+r-t)=Z_Rt,\qquad Z_L^*+Z_Lr=-k_I(1+r-t).$$

From the first equation, $t=k_I(1+r)/(k_I+Z_R)$, and the bond force is $W(1+r)$ with $W=k_IZ_R/(k_I+Z_R)$. The second then gives $r=-(Z_L^*+W)/(Z_L+W)$, so $1+r=2i\,\mathrm{Im}Z_L/(Z_L+W)$. The ratio of transmitted to arriving power is

$$\mathcal T=\frac{\mathrm{Im}Z_R}{\mathrm{Im}Z_L}|t|^2
=\frac{4k_I^2\,\mathrm{Im}Z_L\,\mathrm{Im}Z_R}{|Z_LZ_R+k_I(Z_L+Z_R)|^2}.$$

Exchanging $L$ and $R$ leaves it unchanged. For long waves at normal incidence, $Z\to-i\omega\sqrt{km}$ and the bond stiffness drops out. With $\rho=\sqrt{24\cdot197/(40\cdot70)}=1.30$, this gives $\mathcal T\to4\rho/(1+\rho)^2=0.98$. These waves cross almost freely despite the unlike masses. Where only one solid can carry a wave, $\mathcal T=0$.

There is one $q$ per surface atom, each atom covers an area $a^2$, and three equal polarizations are counted, so the flux is $(3/a^2)\langle J_q\rangle$. Waves arriving from each side were matched separately, so the symmetry of $\mathcal T$ was not assumed in the numbers:

- gold 350 K, oxide 300 K: $+905.7$ MW/m²;
- gold 300 K, oxide 350 K: $-905.7$ MW/m².

The conductance is $905.7/50=18.1$ MW/(m² K) in both directions. A converged sum over wavevectors raises the flux by about 0.01 %, to 905.8 MW/m². The conductance refers to the temperatures of the arriving waves. Referring it to local temperatures in the two solids would raise it by roughly 1 to 2 %, depending on how a local temperature is defined, and by nearly the same amount in both directions.

## Two things that look like rectification

The first is to hold one temperature fixed and change the sign of the difference. With gold kept at 40 K, an oxide at 60 K gives $-273.4$ MW/m², while an oxide at 20 K gives $+178.2$ MW/m². The sizes differ by a factor of 1.53. This compares $F(60)-F(40)$ with $F(40)-F(20)$, two different temperature intervals. The slope of $F$ contains

$$\hbar\omega\frac{\partial n}{\partial T}=k_B\left(\frac{x}{\sinh x}\right)^2,\qquad x=\frac{\hbar\omega}{2k_BT},$$

which grows with temperature, so the warmer interval carries more heat. A true exchange, gold at 60 K and oxide at 40 K, gives $+273.4$ MW/m².

The second is the transient. Take the single channel $s=0.3$, with 400 atoms in each solid, prepare the solids separately at 80 K and 40 K, and join them. The exact quantum motion, averaged from 15 to 38 ps, gives 182.96 pW, against 182.95 pW from the transmission formula. The exchanged run gives −182.96 pW. The current through the bond is taken here as $\tfrac12k_I\langle u_L\dot u_R-u_R\dot u_L\rangle$, with $u_L$ and $u_R$ the displacements of the two surface atoms. During the first 2 ps, the sum of the two runs' currents reaches about 7 times the steady current; in the later window it stays below 0.0002 of it. Forming the bond moves energy even without a temperature difference, and that energy need not change sign. The early figure depends on how the bond current is defined; the steady current does not.

## What does break the symmetry

If the springs follow the temperatures, so does the transmission. Adding the two currents then gives

$$J(T_1,T_2)+J(T_2,T_1)=\int_0^\infty\frac{d\omega}{2\pi}\hbar\omega\,[\mathcal T(T_1,T_2)-\mathcal T(T_2,T_1)]\,[n(T_1)-n(T_2)].$$

Temperature dependence alone is not enough: the sum vanishes if $\mathcal T$ depends only on the mean of the two temperatures, or if the structure is its own mirror image. Let each solid soften with its own temperature, at rough rates of $2\times10^{-4}$ per K for gold and $1\times10^{-4}$ per K for the oxide. The flux with hot gold is then 1.5 % smaller in size than with hot oxide. For gold on gold, with the same softening and bond, the difference is zero.

Anharmonicity can act without any prescribed change of springs. Take one vibration with a 20 meV quantum, weakly coupled to baths at 350 and 300 K with rates $\gamma_L=0.4$ and $\gamma_R=0.1$ per ps. If it is harmonic, its mean occupation $N$ satisfies $\gamma_L(n_L-N)+\gamma_R(n_R-N)=0$, so

$$J=\hbar\omega\gamma_L(n_L-N)=\hbar\omega\frac{\gamma_L\gamma_R}{\gamma_L+\gamma_R}(n_L-n_R)=0.330\ \text{meV/ps},$$

which reverses despite the unequal rates. Now let each successive level gap grow by 1 meV, and let $\gamma_R$ grow as the square of the gap while $\gamma_L$ stays constant. The current is then 1.2 % larger with the left bath hot. Size and sign depend on how the rates vary with the gap: with both rates constant it is 0.1 % smaller instead. With two identical baths, the same anharmonic vibration shows no difference.

A third reservoir also removes the protection, even if it takes no net heat. Attach one with friction 0.5 to the third atom of the six-atom chain and let its temperature float. In units with $\hbar=k_B=1$, outer temperatures of 0.45 and 0.15 give a current 20 % larger with the first atom's bath hot than with the last atom's bath hot. The floating reservoir can absorb energy at one frequency and return it at another. At 45 and 15 the difference is only 0.009 %: in the classical limit all currents are linear in the temperatures, and so is the floating temperature.

## How far the example is from a real contact

Measured conductances of metal–oxide contacts are very roughly 100 MW/(m² K), so the model's 18 is low. One reason is that its flat, ordered interface preserves the in-plane wavevector. At equal $q$ the two solids share frequencies only for $s<1.08$, which is about 9 % of the wavevectors, and at all others $\mathcal T=0$. Even perfect transmission in the open channels would give only about 50 MW/(m² K). The chosen bond is another reason: with $k_I=30$ N/m the conductance is 33. Its flux is also extreme: a chip-scale flux of roughly 1 MW/m² would produce a drop of only $1/18.1=0.055$ K here, not 50 K. The model omits the oxide's separate hafnium and oxygen motions, and real gate films are often disordered.

The model also omits anharmonic processes, which let vibrations change frequency at the interface. Oxide vibrations above gold's top frequency of 4.7 THz are wholly reflected in the model. If all the heat they bring to the interface could cross by changing frequency, it would add up to 1367 MW/(m² K), 75 times the model's conductance. That is a ceiling on the contribution of these vibrations alone, not an estimate. It is too loose to limit the rectification of a real contact, and the harmonic result, which leaves these processes out, sets no limit either.

Layers in series matter too. Heat in gold is carried mainly by electrons. Suppose that it all passes to the gold lattice before crossing, and that the electron temperature is nearly uniform near the interface. With electron–lattice coupling $g$ per volume and lattice conductivity $\kappa$, the temperature difference between electrons and lattice decays over a depth $\sqrt{\kappa/g}$, so the conductance is $\kappa/\sqrt{\kappa/g}=\sqrt{g\kappa}$. Rough inputs of $2.5\times10^{16}$ W/(m³ K) and 3 W/(m K) give about 274 MW/(m² K) at 300 K. If this falls as $T^{-1/2}$, its resistance rises from 0.00365 to 0.00394 m² K/MW at 350 K. Added to the interface's $1/18.1=0.0552$, this makes the flux with hot gold 0.5 % smaller than the exchanged one. A 5 nm oxide film of conductivity 1 W/(m K), rising by 0.05 % per K, adds a difference of 0.2 % in the same direction. Both figures assign each layer the full 50 K change and so overstate the effect for these inputs. With an interface of 100 MW/(m² K), the same arithmetic gives 2.1 % and 0.8 %. For either layer alone, it then overstates the effect by about half or more, because the added layer takes a larger share of the temperature drop.

For a two-terminal harmonic calculation with fixed force constants, then, enter one conductance, evaluated at the temperatures of use. A direction-dependent value needs a mechanism from outside that model, and the calculation must contain it. The numerical output follows.

## Computed results

```
Lattice spacing: 0.25 nm
Gold atom mass: 197 u
Mean HfO2 atom mass: 70 u
Gold spring: 24 N/m
HfO2 spring: 40 N/m
Interface spring: 10 N/m
Gold sound speed in model: 2141 m/s
HfO2 sound speed in model: 4638 m/s
Top gold frequency: 4.722 THz
Top HfO2 frequency: 10.23 THz
Flux, gold 350 K, HfO2 300 K: 905.719 MW/m2
Flux, gold 300 K, HfO2 350 K: -905.719 MW/m2
Interface conductance: 18.11 MW/(m2 K)
Finer-mesh flux change: 0.011 %
Flux, gold 40 K, HfO2 60 K: -273.4 MW/m2
Flux, gold 40 K, HfO2 20 K: 178.2 MW/m2
Flux, gold 60 K, HfO2 40 K: 273.4 MW/m2
Pinned-gold flux ratio, size: 1.534
Classical chain, covariance, T=3,1: 0.02851338 (model units)
Classical chain, swapped: -0.02851338 (model units)
Classical chain, transmission: 0.02851338 (model units)
Joined crystals, one channel, s: 0.3
Joined crystals, 80 K to 40 K: 182.96 pW
Joined crystals, swapped: -182.96 pW
Same channel, transmission: 182.95 pW
Largest early |J_fwd+J_rev|/|J|: 7.03
Largest late |J_fwd+J_rev|/|J|: 0.00014
Probe, quantum (T=0.45,0.15), swap change: 20.1 %
Probe, classical (T=45,15), swap change: 0.0092 %
Vibration quantum: 20 meV
Anharmonic shift per level: 1 meV
Bath rate L at the quantum: 0.4 1/ps
Bath rate R at the quantum: 0.1 1/ps
Harmonic vibration current: 0.3303 meV/ps
Harmonic vibration swap change: -6e-13 %
Anharmonic vibration swap change: 1.24 %
Anharmonic, equal baths, swap change: -8e-14 %
Gold softening (rough): 0.0002 1/K
HfO2 softening (rough): 0.0001 1/K
Softening swap change: -1.48 %
Softening, gold on gold, swap change: 0 %
Electron-phonon coupling (rough): 2.5e+16 W/(m3 K)
Gold phonon conductivity (rough): 3 W/(m K)
Electron-phonon conductance, 300 K: 273.9 MW/(m2 K)
Electron-phonon swap change: -0.495 %
HfO2 film thickness: 5 nm
HfO2 film conductivity (rough): 1 W/(m K)
HfO2 conductivity slope (rough): 0.0005 1/K
Film drop at the full interface flux: 4.53 K
Film swap change: -0.203 %
Inelastic ceiling from HfO2: 1367 MW/(m2 K)
Inelastic ceiling / conductance: 75.5
```
